# The Haken–Strobl Dimer: From Oscillation to Hopping: a program that tests the result

```python
"""Haken-Strobl dimer: coherent oscillation, crossover and hopping.

Result under test: with site coupling J, site energy difference Delta and
site-coherence decay rate gamma, the hopping rate in each direction is
    k = 2 J^2 gamma / (gamma^2 + Delta^2),
valid for the whole curve when eps = 4 J^2/(gamma^2 + Delta^2) is small.
The time integral of z = rho11 - rho22 equals 1/(2k) for every gamma > 0.
Units: hbar = 1, energies and rates in eV, times in 1/eV.
The reference dynamics is built from the Hamiltonian and site projectors.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import minimize_scalar


def liouvillian(J, Delta, gamma):
    """Generator acting on the row-ordered density matrix."""
    H = np.array([[Delta / 2, J], [J, -Delta / 2]], dtype=complex)
    one = np.eye(2)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for n in range(2):
        P = np.zeros((2, 2))
        P[n, n] = 1.0
        L += gamma * (np.kron(P, P)
                      - 0.5 * (np.kron(P, one) + np.kron(one, P)))
    return L


def propagate(J, Delta, gamma, t_end, steps):
    """Population difference on a uniform grid, starting on site 1."""
    times = np.linspace(0.0, t_end, steps + 1)
    U = expm(liouvillian(J, Delta, gamma) * (times[1] - times[0]))
    rho = np.array([1, 0, 0, 0], dtype=complex)
    z = np.empty(steps + 1)
    for i in range(steps + 1):
        z[i] = (rho[0] - rho[3]).real
        rho = U @ rho
    return times, z


def hopping_rate(J, Delta, gamma):
    return 2 * J**2 * gamma / (gamma**2 + Delta**2)


def smallness(J, Delta, gamma):
    return 4 * J**2 / (gamma**2 + Delta**2)


def decaying_modes(J, Delta, gamma):
    values = np.linalg.eigvals(liouvillian(J, Delta, gamma))
    return np.delete(values, np.argmin(abs(values)))


def late_oscillation(J, Delta, gamma):
    modes = decaying_modes(J, Delta, gamma)
    return abs(modes[np.argmax(modes.real)].imag) > 1e-5 * abs(J)


def has_complex_pair(J, Delta, gamma):
    return max(abs(decaying_modes(J, Delta, gamma).imag)) > 1e-5 * abs(J)


def switch_point(condition, low, high):
    """Bisection for the place where a true/false condition changes."""
    at_low = condition(low)
    assert at_low != condition(high)
    for _ in range(60):
        middle = 0.5 * (low + high)
        if condition(middle) == at_low:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def area_from_generator(J, Delta, gamma):
    """Time integral of z from the inverse on the decaying subspace."""
    start = np.array([0.5, 0, 0, -0.5], dtype=complex)
    x = -np.linalg.pinv(liouvillian(J, Delta, gamma), rcond=1e-10) @ start
    return (x[0] - x[3]).real


J = 0.010
print(f"coupling J = {J:.3f} eV")

# General solution as a sum over the roots of the cubic
for Delta, gamma in [(0.020, 0.100), (0.010, 0.010), (0.005, 0.042)]:
    times, z = propagate(J, Delta, gamma, 600.0, 600)
    roots = np.roots([1, 2 * gamma, gamma**2 + Delta**2 + 4 * J**2,
                      4 * J**2 * gamma])
    z_roots = np.zeros(len(times), dtype=complex)
    for s in roots:
        slope = (3 * s**2 + 4 * gamma * s + gamma**2 + Delta**2 + 4 * J**2)
        weight = ((s + gamma)**2 + Delta**2) / slope
        z_roots += weight * np.exp(s * times)
    assert np.max(abs(z_roots - z)) < 1e-8

# Noise trajectories: the averaged equation is not assumed here
rng = np.random.default_rng(7)
walkers, dt, Delta_n, gamma_n = 20000, 1.0, 0.010, 0.020
H = np.array([[Delta_n / 2, J], [J, -Delta_n / 2]])
half_step = expm(-0.5j * H * dt)
psi = np.zeros((2, walkers), dtype=complex)
psi[0] = 1.0
phase_site1 = np.zeros(walkers)
_, z_master = propagate(J, Delta_n, gamma_n, 300.0, 300)
print(f"noise test: Delta = {Delta_n:.3f} eV, gamma = {gamma_n:.3f} eV")
print(f"noise test: trajectories = {walkers}")
for step in range(1, 301):
    kicks = rng.normal(0.0, np.sqrt(gamma_n * dt), (2, walkers))
    psi = half_step @ (np.exp(-1j * kicks) * (half_step @ psi))
    phase_site1 += kicks[0]
    if step % 100 == 0:
        sample = abs(psi[0])**2 - abs(psi[1])**2
        error = sample.std() / np.sqrt(walkers)
        # five standard errors of the random average
        assert abs(sample.mean() - z_master[step]) < 5 * error
        print(f"t = {step * dt:.0f} 1/eV: z noise = {sample.mean():.4f}"
              f" +/- {error:.4f}, z master = {z_master[step]:.4f}")
    if step == 100:
        optical = np.cos(phase_site1)
        optical_error = optical.std() / np.sqrt(walkers)
        expected = np.exp(-gamma_n * step * dt / 2)
        assert abs(optical.mean() - expected) < 5 * optical_error

# Resonant solution below, at and above critical damping
print(f"resonant crossover gamma = {4 * J:.3f} eV")
for gamma in [0.020, 0.040, 0.160]:
    times, z = propagate(J, 0.0, gamma, 600.0, 600)
    q = np.sqrt(complex(gamma**2 / 4 - 4 * J**2))
    if abs(q) < 1e-9:
        closed = np.exp(-2 * J * times) * (1 + 2 * J * times)
    else:
        closed = np.exp(-gamma * times / 2) * (
            np.cosh(q * times) + gamma / (2 * q) * np.sinh(q * times))
    assert np.max(abs(closed - z)) < 1e-9
    assert (z.min() < -1e-3) == (gamma < 4 * J)
    hop = np.exp(-2 * hopping_rate(J, 0.0, gamma) * times[200])
    print(f"Delta = 0, gamma = {gamma:.3f} eV, t = {times[200]:.0f} 1/eV:"
          f" z = {z[200]:.4f}, hopping = {hop:.4f}")
found = switch_point(lambda g: late_oscillation(J, 0.0, g), J, 6 * J)
assert abs(found / (4 * J) - 1) < 1e-6

# Boundaries for a detuned dimer, found from eigenvalues
Delta = 0.005
base = 2 * J**4 + 10 * J**2 * Delta**2 - Delta**4
split = 2 * J * (J**2 - 2 * Delta**2)**1.5
lower = np.sqrt((base - split) / Delta**2)
upper = np.sqrt((base + split) / Delta**2)
found_lower = switch_point(lambda g: late_oscillation(J, Delta, g), J, 6 * J)
found_upper = switch_point(lambda g: has_complex_pair(J, Delta, g),
                           0.5 * (lower + upper), 10 * J)
assert abs(found_lower / lower - 1) < 1e-6
assert abs(found_upper / upper - 1) < 1e-6
print(f"three-real-root limit J/sqrt(2) = {J / np.sqrt(2):.6f} eV")
print(f"Delta = {Delta:.3f} eV: gamma_minus = {found_lower:.6f} eV")
print(f"Delta = {Delta:.3f} eV: gamma_plus = {found_upper:.6f} eV")
Delta = 0.010
boundary = np.sqrt(18 * J**2 - 9 * Delta**2)
found = switch_point(lambda g: late_oscillation(J, Delta, g), J, 6 * J)
assert abs(found / boundary - 1) < 1e-6
print(f"Delta = {Delta:.3f} eV: late-time boundary gamma = {found:.6f} eV")
print(f"late-oscillation limit sqrt(2) J = {np.sqrt(2) * J:.6f} eV")
for gamma in np.geomspace(0.05 * J, 30 * J, 80):
    assert has_complex_pair(J, 0.75 * J, gamma)
    assert not late_oscillation(J, 1.5 * J, gamma)
for gamma in [0.010, 0.050]:
    _, z = propagate(J, Delta, gamma, 1200.0, 2400)
    changes = int(np.sum(np.diff(np.sign(z)) != 0))
    assert changes >= 5 if gamma < boundary else changes == 0
    print(f"Delta = {Delta:.3f} eV, gamma = {gamma:.3f} eV:"
          f" sign changes up to 1200 1/eV = {changes}")

# Hopping reached by strong dephasing or by large detuning
for name, Delta, gamma in [("main", 0.020, 0.100),
                           ("detuned", 0.100, 0.010)]:
    k = hopping_rate(J, Delta, gamma)
    eps = smallness(J, Delta, gamma)
    times, z = propagate(J, Delta, gamma, 6 / (2 * k), 12000)
    deviation = np.max(abs(z - np.exp(-2 * k * times)))
    bound = 8 * J**2 / (gamma * np.hypot(gamma, Delta))
    assert deviation < bound
    assert deviation < 2.4 * eps
    slow = -max(decaying_modes(J, Delta, gamma).real)
    correction = 4 * J**2 * (gamma**2 - Delta**2) / (
        gamma**2 + Delta**2)**2
    print(f"{name}: Delta = {Delta:.3f} eV, gamma = {gamma:.3f} eV")
    print(f"{name}: eps = {eps:.5f}, k = {k:.6e} eV")
    print(f"{name}: half slow eigenvalue = {slow / 2:.6e} eV")
    print(f"{name}: k with first correction = {k * (1 + correction):.6e} eV")
    print(f"{name}: largest deviation = {deviation:.5f},"
          f" strict bound = {bound:.5f}")
    # The remaining relative error must fall as the fourth power of J
    residuals = []
    for weak_J in [0.004, 0.002]:
        weak_slow = -max(decaying_modes(weak_J, Delta, gamma).real)
        ratio = weak_slow / (2 * hopping_rate(weak_J, Delta, gamma))
        residuals.append(ratio - 1 - correction * (weak_J / J)**2)
    assert 14 < residuals[0] / residuals[1] < 18
    if name == "main":
        per_ps = constants.e / constants.hbar * 1e-12
        print(f"main: k converted = {k * per_ps:.4f} 1/ps")
        final = expm(liouvillian(J, Delta, gamma) * 40 / k) @ [1, 0, 0, 0]
        assert abs(final[0] - 0.5) < 1e-9 and abs(final[3] - 0.5) < 1e-9
        print(f"main: final site-1 population = {final[0].real:.4f}")

# A coherent case must fail the hopping description
times, z = propagate(J, 0.0, 0.005, 1000.0, 2000)
failure = np.max(abs(z - np.exp(-2 * hopping_rate(J, 0.0, 0.005) * times)))
assert failure > 0.5
print(f"Delta = 0, gamma = 0.005 eV: largest deviation = {failure:.4f}")

# Exact area, including cases with strong oscillation
for Delta, gamma in [(0.020, 0.100), (0.010, 0.010), (0.0, 0.005)]:
    times, z = propagate(J, Delta, gamma, 16000.0, 32000)
    area = simpson(z, x=times)
    formula = 1 / (2 * hopping_rate(J, Delta, gamma))
    assert abs(area / formula - 1) < 1e-5
    assert abs(area_from_generator(J, Delta, gamma) / formula - 1) < 1e-8
    print(f"Delta = {Delta:.3f} eV, gamma = {gamma:.3f} eV:"
          f" area = {area:.4f} 1/eV, 1/(2k) = {formula:.4f} 1/eV")
Delta = 0.020
best = minimize_scalar(lambda g: area_from_generator(J, Delta, g),
                       bounds=(0.002, 0.2), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x / Delta - 1) < 1e-4
print(f"Delta = {Delta:.3f} eV: smallest area at gamma = {best.x:.5f} eV")
print(f"Delta = {Delta:.3f} eV: smallest area = {best.fun:.4f} 1/eV")

# Golden-rule rate from the overlap of two site line shapes
gamma = 0.100
separation = Delta / gamma


def lorentzian(x, centre):
    return 0.5 / np.pi / ((x - centre)**2 + 0.25)


overlap = quad(lambda x: lorentzian(x, 0.0) * lorentzian(x, separation),
               -np.inf, np.inf, epsabs=1e-12)[0] / gamma
overlap_rate = 2 * np.pi * J**2 * overlap
assert abs(overlap_rate / hopping_rate(J, Delta, gamma) - 1) < 1e-7
print(f"main: line-shape overlap = {overlap:.5f} 1/eV")
print(f"main: rate from overlap = {overlap_rate:.6e} eV")

print("all tests passed")
```

Running it gives:

```
coupling J = 0.010 eV
noise test: Delta = 0.010 eV, gamma = 0.020 eV
noise test: trajectories = 20000
t = 100 1/eV: z noise = 0.1920 +/- 0.0025, z master = 0.1905
t = 200 1/eV: z noise = -0.0654 +/- 0.0043, z master = -0.0669
t = 300 1/eV: z noise = 0.0063 +/- 0.0040, z master = 0.0094
resonant crossover gamma = 0.040 eV
Delta = 0, gamma = 0.020 eV, t = 200 1/eV: z = -0.1531, hopping = 0.0183
Delta = 0, gamma = 0.040 eV, t = 200 1/eV: z = 0.0916, hopping = 0.1353
Delta = 0, gamma = 0.160 eV, t = 200 1/eV: z = 0.6115, hopping = 0.6065
three-real-root limit J/sqrt(2) = 0.007071 eV
Delta = 0.005 eV: gamma_minus = 0.038628 eV
Delta = 0.005 eV: gamma_plus = 0.045363 eV
Delta = 0.010 eV: late-time boundary gamma = 0.030000 eV
late-oscillation limit sqrt(2) J = 0.014142 eV
Delta = 0.010 eV, gamma = 0.010 eV: sign changes up to 1200 1/eV = 8
Delta = 0.010 eV, gamma = 0.050 eV: sign changes up to 1200 1/eV = 0
main: Delta = 0.020 eV, gamma = 0.100 eV
main: eps = 0.03846, k = 1.923077e-03 eV
main: half slow eigenvalue = 1.996540e-03 eV
main: k with first correction = 1.991352e-03 eV
main: largest deviation = 0.03012, strict bound = 0.07845
main: k converted = 2.9217 1/ps
main: final site-1 population = 0.5000
detuned: Delta = 0.100 eV, gamma = 0.010 eV
detuned: eps = 0.03960, k = 1.980198e-04 eV
detuned: half slow eigenvalue = 1.906120e-04 eV
detuned: k with first correction = 1.903327e-04 eV
detuned: largest deviation = 0.06434, strict bound = 0.79603
Delta = 0, gamma = 0.005 eV: largest deviation = 0.7486
Delta = 0.020 eV, gamma = 0.100 eV: area = 260.0000 1/eV, 1/(2k) = 260.0000 1/eV
Delta = 0.010 eV, gamma = 0.010 eV: area = 50.0000 1/eV, 1/(2k) = 50.0000 1/eV
Delta = 0.000 eV, gamma = 0.005 eV: area = 12.5000 1/eV, 1/(2k) = 12.5000 1/eV
Delta = 0.020 eV: smallest area at gamma = 0.02000 eV
Delta = 0.020 eV: smallest area = 100.0000 1/eV
main: line-shape overlap = 3.06067 1/eV
main: rate from overlap = 1.923077e-03 eV
all tests passed
```
